\section*{Watkins' one-electron model of the silicon vacancy: distortions, spin and negative U}

\section{One pair of dangling bonds}

Two neighbouring dangling bonds share $n=0$, 1 or 2 electrons in their bonding orbital. If the atoms approach by $s$, the hopping energy between the two orbitals is $-t_0e^{\beta s}$, with $t_0>0$, and a spring costs $Ks^2/2$. With
\begin{equation}
u=\beta s,\qquad \lambda=\frac{\beta^2t_0}{K},
\end{equation}
the energy is
\begin{equation}
E_B(u)=t_0\left[-Be^{u}+\frac{u^2}{2\lambda}\right],\qquad B=n.
\end{equation}
Setting the derivative to zero gives $u=\lambda Be^u$. Multiplication by $-e^{-u}$ turns this into $(-u)e^{-u}=-\lambda B$, which defines the Lambert function:
\begin{equation}
u=-\mathcal W_0(-\lambda B).\label{u}
\end{equation}
Replacing $Be^u$ by $u/\lambda$ in the energy gives the relaxed value
\begin{equation}
f(B)=-\frac{t_0}{\lambda}\left(u-\frac{u^2}{2}\right).\label{f}
\end{equation}
The second derivative at the stationary point is $t_0(1-u)/\lambda$, so a minimum needs $u<1$. For positive $B$ it exists when $\lambda B<1/e$. The other real root is a barrier top, beyond which the exponential wins and the pair collapses. That collapse is an artefact of the harmonic spring; ``minimum'' below means the one connected to the undistorted vacancy.

For weak coupling, iterating $u=\lambda Be^u$ gives $u=\lambda B+(\lambda B)^2+\tfrac32(\lambda B)^3+\dots$. Because $E_B$ is stationary in $u$, $df/dB=-t_0e^u=-t_0u/(\lambda B)$. Integration from $f(0)=0$ yields
\begin{equation}
f(B)=-t_0\left[B+\frac{\lambda B^2}{2}+\frac{\lambda^2B^3}{2}+\dots\right].\label{series}
\end{equation}
At leading order the relaxation energy grows as the square of the electron number, since each electron adds to the force and all of them profit from the displacement. If two electrons repel by $U_p$, then
\begin{equation}
E(0)+E(2)-2E(1)=U_p-\lambda t_0-3\lambda^2t_0-\dots
\end{equation}
With the full $f$, this becomes negative at strong enough coupling if $U_p$ is below about $0.49t_0$; for larger $U_p$ the full pair loses its minimum, at $\lambda=1/(2e)$, before the sign changes. When the combination is negative, two singly occupied pairs have more energy than one empty and one full pair. The vacancy follows the same logic, with orbital degeneracy added.

\section{Four dangling bonds}

The vacancy has four neighbours with orthonormal dangling orbitals $a,b,c,d$. Their common site energy is the zero of energy, and overlap is neglected. Each of the six pairs has its own shortening, hopping and spring, with the same $t_0,\beta,K$. Four atoms have $12-6=6$ internal coordinates, so the six lengths describe every internal distortion; they transform as $A_1+E+T_2$. Define
\begin{align}
a_1&=\tfrac12(a+b+c+d), & x&=\tfrac12(a+b-c-d),\nonumber\\
y&=\tfrac12(a-b+c-d), & z&=\tfrac12(a-b-c+d).
\end{align}
Let opposite pairs have equal hopping magnitudes: $t_1$ for $ab,cd$; $t_2$ for $ac,bd$; $t_3$ for $ad,bc$. Acting with the Hamiltonian on each combination gives
\begin{align}
E_a&=-t_1-t_2-t_3, & E_x&=-t_1+t_2+t_3,\nonumber\\
E_y&=t_1-t_2+t_3, & E_z&=t_1+t_2-t_3.\label{levels}
\end{align}
Without distortion these are a singlet at $-3t_0$ and a triplet $t_2$ at $+t_0$. The neutral vacancy has four electrons, so the configurations are $a_1^2$ for V$^{2+}$, $a_1^2t_2^1$ for V$^+$, $a_1^2t_2^2$ for V$^0$ and $a_1^2t_2^3$ for V$^-$. Low spin is assumed and examined below. V$^{2-}$ is not treated.

\section{What linear coupling decides}

Expand the hopping to first order, $t_{ij}\simeq t_0(1+u_{ij})$, and keep the $a_1$ pair fixed. Let $\rho$ be the density matrix of the $m$ electrons in $t_2$, summed over spin. The bond order of a pair is $B_{ij}=2\rho_{ij}$ in the site basis, because both $ij$ and $ji$ contribute. From the signs of $x,y,z$ on the four atoms,
\begin{equation}
B_{ab},\,B_{cd}=\tfrac12(\rho_{xx}-\rho_{yy}-\rho_{zz})\mp\rho_{yz},
\end{equation}
with the upper sign for $ab$. Using $\rho_{xx}+\rho_{yy}+\rho_{zz}=m$, the half-sum is $\rho_{xx}-m/2$ and the half-difference is $-\rho_{yz}$. The other opposite pairs follow by permuting $x,y,z$. The half-differences drive the $T_2$ distortion. The half-sums, less their mean $-m/6$, drive the $E$ distortion through $\rho_{ii}-m/3$.

For given orbitals, minimizing $t_0\sum(-Bu+u^2/2\lambda)$ gives the gain $t_0\lambda\sum B^2/2$. Each opposite pair contributes twice the squares of its half-sum and half-difference. If the lattice responds differently to the two distortions, with $\lambda_E$ and $\lambda_T$, the Jahn--Teller gain is
\begin{equation}
G=t_0\lambda_E\sum_i\left(\rho_{ii}-\frac m3\right)^2+t_0\lambda_T\sum_{i<j}\rho_{ij}^2 .
\end{equation}
One electron in $x$ has $\sum(\rho_{ii}-\frac13)^2=\frac49+\frac19+\frac19=\frac23$ and gains $E_E=2\lambda_Et_0/3$. One electron in $(x+y+z)/\sqrt3$ has three off-diagonal elements $\frac13$ and gains $E_T=\lambda_Tt_0/3$. Now use
\begin{equation}
\sum_i\left(\rho_{ii}-\frac m3\right)^2=\mathrm{Tr}\rho^2-\frac{m^2}{3}-2\sum_{i<j}\rho_{ij}^2
\end{equation}
to obtain
\begin{equation}
G=CE_E-3(E_E-E_T)\sum_{i<j}\rho_{ij}^2,\qquad
C=\frac32\left(\mathrm{Tr}\rho^2-\frac{m^2}{3}\right).\label{theorem}
\end{equation}
The occupations $(1,0,0)$, $(2,0,0)$ and $(2,1,0)$ have $\mathrm{Tr}\rho^2=1,4,5$, hence $C=1,4,3$.

If $E_E>E_T$, the best $\rho$ is diagonal. V$^+$ puts its electron in $x$ (or $y$, or $z$) and V$^0$ puts two there. Both become tetragonal, $D_{2d}$, and V$^0$ gains four times as much as V$^+$.

The same inequality fixes V$^-$. It selects $x^2y^1$, whose symmetry is $D_2$. This is orthorhombic, but $y$ has weight $1/4$ on every atom. The form with spin on two atoms, $C_{2v}$, has its odd electron in $(y-z)/\sqrt2=(c-d)/\sqrt2$. Then $\rho_{yz}=-\frac12$ and the gain is $3E_E-\frac34(E_E-E_T)$, which is smaller. With linear coupling, a fixed $a_1$ pair and one pair of constants, a tetragonal V$^+$ therefore excludes a $C_{2v}$ V$^-$. Something beyond this linear treatment is needed; in this model it is the curvature of the exponential hopping.

\section{Relaxation with the full hopping law}

On each symmetric branch the electronic energy is a sum $-\sum B_{ij}t_{ij}$ with constant bond orders. Equation~(\ref{levels}) gives
\begin{align}
\mathrm V^{2+}:&\quad 2E_a=-2t_1-2t_2-2t_3,\nonumber\\
\mathrm V^{+}:&\quad 2E_a+E_x=-3t_1-t_2-t_3,\nonumber\\
\mathrm V^{0}:&\quad 2E_a+2E_x=-4t_1,\nonumber\\
\mathrm V^{-}(D_2):&\quad 2E_a+2E_x+E_y=-3t_1-t_2+t_3.
\end{align}
Each $t_k$ belongs to two pairs, so its coefficient is halved to give the bond order per pair.

For $C_{2v}$, let $t_{ab}\ne t_{cd}$ and keep the other four hoppings equal. The orbitals $(a+b)/\sqrt2$ and $(c+d)/\sqrt2$ couple to each other, but both resulting levels are doubly occupied. Their energies add to the trace, $-t_{ab}-t_{cd}$. The odd electron in $(c-d)/\sqrt2$ has energy $+t_{cd}$. Thus
\begin{equation}
E_{\rm el}(C_{2v})=2(-t_{ab}-t_{cd})+t_{cd}=-2t_{ab}-t_{cd}.
\end{equation}
The pair $ab$ is a full bond, and $cd$ is a bond weakened by one antibonding electron.

The spring energy is also a sum over pairs, so every length relaxes separately by (\ref{u}) and (\ref{f}):
\begin{align}
E_{2+}&=6f(1), & E_+&=2f(\tfrac32)+4f(\tfrac12),\nonumber\\
E_0&=2f(2), & E_-(C_{2v})&=f(2)+f(1),\label{branches}
\end{align}
\begin{equation}
E_-(D_2)=2f(\tfrac32)+2f(\tfrac12)+2f(-\tfrac12).
\end{equation}
By symmetry these are stationary points for all six lengths. Whether they are the lowest minima is a separate question. At $\lambda=0.16$, minimization over all six lengths from 60 random starts per charge state found no lower energy than (\ref{branches}) and reproduced its lengths. This is a search at one coupling, not a proof for all couplings.

The two forms of V$^-$ have $\sum B^2=5$ for $C_{2v}$ and $5.5$ for $D_2$, while $\sum B^3=9$ and $6.75$. Both have $\sum B=3$. Equation~(\ref{series}) then gives
\begin{equation}
E_-(C_{2v})-E_-(D_2)=t_0\left[\frac{\lambda}{4}-\frac{9\lambda^2}{8}+\dots\right].
\end{equation}
The first term is the linear preference for $D_2$. The second, from the convex hopping law, rewards concentrating the bonding in one short pair. Truncation here would put the crossing at $\lambda=2/9$, outside the range $\lambda<1/(2e)\simeq0.184$ in which a pair with $B=2$ has a minimum. The full functions cross at $\lambda_c=0.117$. Free minimization gives the $D_2$ energy at $\lambda=0.11$ and the $C_{2v}$ energy at $0.13$. The threshold belongs to equal springs, exponential hopping and one-electron energies; another elastic law would move it, and correlation with the repulsion $W=0.4$ eV of the example below raises it to about $0.122$. The model shows that a convex hopping law can select $C_{2v}$, not that this is the cause in silicon.

\section{Spin sharing}

With closed shells below, the spin density is the square of the singly occupied orbital:
\begin{equation}
\mathrm V^+:\ |x|^2=(\tfrac14,\tfrac14,\tfrac14,\tfrac14),\qquad
\mathrm V^-(C_{2v}):\ \tfrac12|c-d|^2=(0,0,\tfrac12,\tfrac12).
\end{equation}
If the dangling orbitals keep the same shape, the hyperfine coupling of each spin-carrying atom is proportional to its share. V$^-$ then has two strongly coupled nuclear sites, each with twice the coupling of the four sites in V$^+$. The $D_2$ form would instead show four equal shares, so hyperfine structure can distinguish the two orthorhombic forms if the defect stays in one of them during the measurement. Rapid hopping between the $C_{2v}$ forms with the spin on $c,d$ and on $a,b$ would also average to four equal shares. V$^0$ and V$^{2+}$ are spin singlets here.

\section{Repulsion and the negative-$U$ condition}

Let two electrons on the same dangling bond repel by $W+V$, and electrons on different bonds by $V$, the same for all pairs and unaffected by distortion. With $N$ electrons in total and $n_i^2=n_i+2n_{i\uparrow}n_{i\downarrow}$,
\begin{equation}
\sum_{i<j}n_in_j=\frac{N^2-N}{2}-\sum_in_{i\uparrow}n_{i\downarrow}.
\end{equation}
The full interaction is therefore
\begin{equation}
H_C=W\sum_in_{i\uparrow}n_{i\downarrow}+\frac V2N(N-1).
\end{equation}
The second term charges the defect without affecting its orbitals; $W$ governs exchange and correlation.

To first order, $\sum_i n_{i\uparrow}n_{i\downarrow}$ equals $4\cdot\frac14\cdot\frac14=\frac14$ for V$^{2+}$, $4\cdot\frac12\cdot\frac14=\frac12$ for V$^+$ and $4\cdot\frac12\cdot\frac12=1$ for V$^0$. The charging term is $V$, $3V$ and $6V$. The combination ``first plus last minus twice the middle'' gives
\begin{equation}
U=V(1+6-6)+W\left(\tfrac14+1-1\right)=V+\frac W4 .
\end{equation}
Terms linear in $N$, such as attraction to the cores, cancel. Adding (\ref{branches}),
\begin{align}
U_{\rm eff}&=E(2+)+E(0)-2E(+)\nonumber\\
&=U+6f(1)+2f(2)-4f(\tfrac32)-8f(\tfrac12).\label{ueff}
\end{align}
In the expansion the terms linear in $B$ cancel, $6+4-6-4=0$. The squares give $6+8-9-2=3$ and the cubes $6+16-13.5-1=7.5$:
\begin{equation}
U_{\rm eff}=U-t_0\left[\frac{3\lambda}{2}+\frac{15\lambda^2}{4}+\dots\right].\label{uexp}
\end{equation}
The first-order part has two sources. The tetragonal gains $0,E_E,4E_E$ contribute $-2E_E=-4\lambda t_0/3$. Breathing gains $\lambda t_0(\sum B)^2/12$; with $\sum B=6,5,4$ this contributes $-\lambda t_0(36+16-50)/12=-\lambda t_0/6$. The linear condition for negative $U$ is thus
\begin{equation}
U<2E_E+\frac{\lambda t_0}{6}.
\end{equation}
Without breathing it becomes $U<2E_{\rm JT}$, where $E_{\rm JT}=E_E$ is the gain of V$^+$.

The charge-transition levels are $\varepsilon(+/2+)=E(+)-E(2+)$ and $\varepsilon(0/+)=E(0)-E(+)$, so $U_{\rm eff}=\varepsilon(0/+)-\varepsilon(+/2+)$. When it is negative, the level for the second electron lies below that for the first. The energy of V$^+$ then exceeds the mean of its neighbours at every Fermi level $\mu$, and V$^+$ is never the most stable state.

It still has a thermal population. With degeneracies $g$ and vibrational entropy neglected, its share among the three charge states is
\begin{equation}
P_+=\frac{g_+}{g_++g_{2+}e^{[E(+)-\mu-E(2+)]/kT}+g_0e^{[E(+)+\mu-E(0)]/kT}} .
\end{equation}
The product of the two exponentials does not depend on $\mu$. Their weighted sum is smallest when the two terms are equal, so
\begin{equation}
P_+^{\max}=\frac{g_+}{g_++2\sqrt{g_{2+}g_0}\,e^{-U_{\rm eff}/2kT}} .
\end{equation}
Here $g_{2+}=1$, $g_+=2\times3=6$ and $g_0=3$, from spin and the three tetragonal axes.

\section{Worked example}

Take $t_0=0.8$ eV, $\beta=10$ nm$^{-1}$, $K=500$ eV/nm$^2$, $W=0.4$ eV and $V=0.2$ eV. These are rough model values, chosen to place the vacancy in the weakly negative-$U$ regime. Then $\lambda=100\times0.8/500=0.16$ and $U=0.2+0.4/4=0.30$ eV. A lattice constant of 0.543 nm gives an ideal pair length of 0.384 nm.

For a full bond, $\lambda B=0.32$ and (\ref{u}) gives $u=0.561$. The shortening is $0.561/10=0.056$ nm, so the two short pairs of V$^0$ measure 0.328 nm. In V$^+$ two pairs measure 0.350 nm and four 0.375 nm. In V$^-$ the full bond is 0.328 nm, the spin-carrying pair 0.365 nm, and the other four stay at 0.384 nm.

The relaxed energies of V$^{2+}$, V$^+$ and V$^0$, without repulsion, are $-5.263$, $-4.464$ and $-4.034$ eV. Therefore
\begin{equation}
U_{\rm eff}=0.300-5.263-4.034+2(4.464)\simeq-0.07\ {\rm eV}.
\end{equation}
With the other parameters fixed, $U$ may rise to 0.37 eV before the sign changes. The linear formula gives $0.300-0.192=+0.108$ eV, and the next term of (\ref{uexp}) lowers this to $+0.031$ eV. Both have the wrong sign: at this coupling one or two terms of the series are no substitute for (\ref{ueff}).

At 20 K, $kT=1.72$ meV and $e^{-U_{\rm eff}/2kT}\simeq6\times10^8$. The equilibrium share of V$^+$ is at most about $3\times10^{-9}$, so detecting it would require a non-equilibrium population.

For V$^-$, $C_{2v}$ lies 36 meV below $D_2$. Steepest descent from the $D_2$ point, displaced slightly to either side, ends in the $C_{2v}$ form with $ab$ or with $cd$ as the strong bond. The static barrier between these two forms is therefore at most 36 meV.

\section{Neglected effects and the real vacancy}

Diagonalizing the interacting four-orbital problem at the fixed one-electron geometries measures the missing correlation. It lowers V$^{2+}$, V$^+$ and V$^0$ by 4, 7 and 18 meV, moving $U_{\rm eff}$ from $-0.070$ to $-0.077$ eV. That small change reduces the maximum V$^+$ share at 20 K about ninefold, so even the order of magnitude of that share is uncertain. The $C_{2v}$ advantage falls from 36 to 33 meV, and the V$^-$ spin stays on $c$ and $d$.

With first-order repulsion and separately relaxed lattices, the V$^0$ triplet lies 0.43 eV above the singlet and the V$^-$ quartet 0.19 eV above the doublet. The quartet has $\sum n_\uparrow n_\downarrow=1$ against $3/2$ for the doublet, so raising $W$ by $\Delta W$ closes the gap by $\Delta W/2$. At this order V$^-$ becomes high spin near $W=0.4+2(0.19)\simeq0.8$ eV.

Vibration is also omitted. For four silicon masses joined only by the six bare pair springs, with no surrounding lattice, the quanta are 27, 39 and 55 meV for $E$, $T_2$ and $A_1$; the electronic curvature softens them, to a range of 16--52 meV at the $C_{2v}$ minimum of V$^-$. They are comparable with the 36 meV that favours $C_{2v}$ and with $|U_{\rm eff}|$. The example therefore establishes the static minima, not a V$^-$ locked in one orientation; zero-point differences between charge states are not included. In the same four-mass model they raise $U_{\rm eff}$ by about 7 meV, nearly cancelling the correlation shift.

In real silicon, magnetic resonance shows a tetragonal V$^+$ and an orthorhombic V$^-$ with its spin mainly on two atoms, and the donor levels are inverted by very roughly 0.1 eV. The example's $U_{\rm eff}$ agrees because its parameters were chosen in that regime; it is not a prediction. The assumption that fails most visibly is confinement to four orbitals. Roughly 35--45\% of the spin spreads into the surrounding crystal, which reduces the shares from 0.25 and 0.5 to very roughly 0.15 and 0.3. The dangling orbitals also do not keep the same shape: their $s$ content is larger in V$^-$, so the measured hyperfine couplings are not in the ratio of two, the isotropic part being more than three times that of V$^+$ and the anisotropic part less than twice. The undistorted splitting $4t_0=3.2$ eV is probably large for a defect whose $a_1$ state mixes with the valence band. At fixed $\lambda$ all relaxation energies scale with $t_0$, so halving $t_0$ would halve the critical $U$ to 0.18 eV. A 15\% shortening in V$^0$ also strains the harmonic-spring assumption. Spin--orbit coupling and orbital overlap are left out and not sized.

\section{Using the result}

First compute $\lambda$ and require $2\lambda<1/e$, since V$^0$ and $C_{2v}$ V$^-$ contain pairs with $B=2$. Evaluate (\ref{u}) on the principal branch, then (\ref{f}), with $f(0)=0$. For $U_{\rm eff}$, use (\ref{ueff}) rather than its expansion unless $\lambda$ is small. For V$^-$, compare both orthorhombic energies before assigning the spin. With unequal springs, or far from the couplings examined here, minimize over all six lengths with the orbitals recalculated at each step, and discard the collapsed solutions at large $u$. The numerical output lists the remaining lengths and energies.

\section*{Computed results}
\begin{verbatim}
hopping t0 = 0.80 eV, decay beta = 10.0 1/nm
spring K = 500 eV/nm^2, coupling lambda = 0.160
W = 0.40 eV, V = 0.20 eV, U = V + W/4 = 0.300 eV
lattice constant = 0.543 nm, ideal pair = 0.3840 nm
linear E_E = 0.0853 eV, E_T = 0.0427 eV
linear-limit U_eff = 0.1080 eV
U_eff to second order in lambda = 0.0312 eV
V2+ pair lengths ab ac ad bc bd cd (nm): 0.3645 0.3645 0.3645 0.3645 0.3645 0.3645
V+ pair lengths ab ac ad bc bd cd (nm): 0.3504 0.3752 0.3752 0.3752 0.3752 0.3504
V0 pair lengths ab ac ad bc bd cd (nm): 0.3279 0.3840 0.3840 0.3840 0.3840 0.3279
V- pair lengths ab ac ad bc bd cd (nm): 0.3279 0.3840 0.3840 0.3840 0.3840 0.3645
V-D2 pair lengths ab ac ad bc bd cd (nm): 0.3504 0.3752 0.3914 0.3914 0.3752 0.3504
V2+ one-electron + spring energy = -5.2631 eV
V+ one-electron + spring energy = -4.4637 eV
V0 one-electron + spring energy = -4.0342 eV
V- one-electron + spring energy = -2.8943 eV
V-D2 one-electron + spring energy = -2.8585 eV
V+ spin shares, sorted: 0.250 0.250 0.250 0.250
V- spin shares, sorted: 0.500 0.500 0.000 0.000
threshold lambda_c for C2v V- = 0.1170
V- energy of D2 above C2v = 35.8 meV
critical U for negative-U = 0.3699 eV
U_eff = level(0/+) - level(+/2+) = -0.0699 eV
kT at 20 K = 1.723 meV
largest equilibrium share of V+ = 2.69e-09
V2+ correlation energy, fixed shape = -3.76 meV
V+ correlation energy, fixed shape = -6.95 meV
V0 correlation energy, fixed shape = -17.61 meV
V- correlation energy, fixed shape = -9.20 meV
V-D2 correlation energy, fixed shape = -12.39 meV
U_eff with correlation = -0.0774 eV
V- D2 above C2v with correlation = 32.6 meV
V- spin on a b c d with correlation: -0.000 -0.000 0.500 0.500
V0 triplet above singlet = 0.425 eV
V- quartet above doublet = 0.190 eV
bare vibrational quanta E, T2, A1 = 27.3, 38.6, 54.6 meV
\end{verbatim}
